# Dopant–Vacancy Pairs and Neutral Trimers in Fluorite Oxides: a numerical check

```python
"""
Association of acceptor dopants M (charge -1) with oxygen vacancies V (charge +2)
in a fluorite oxide: pairs MV (charge +1) and neutral trimers MVM.
Amounts per cation site: c all dopants, m free dopants, v free vacancies,
p pairs, t trimers. Result under test:
  p = K1 m v,  t = K2 m p,  K1 = 4 exp(E1/kT),  K2 = 1.5 exp(E2/kT),
  2 K1 K2 m^3 + 2 K1 m^2 + (2 - K1 c) m - 2 c = 0,  v = m/(2 + K1 m),
  t = p at c = (1/K2) (1 + 3 K1/(K1 + 2 K2)),
together with the weak and strong association limits.
E1, E2: binding energies of first and second dopant (positive = bound).
"""
import numpy as np
from math import comb, exp, log, pi, sqrt
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e                                   # eV/K
COULOMB = const.e / (4 * pi * const.epsilon_0) * 1e9     # eV nm


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def solve(K1, K2, c):
    """Return m, v, p, t from the dopant balance, which is monotonic in m."""
    def balance(log_m):
        m = exp(log_m)
        v = m / (2 + K1 * m)
        return log((m + K1 * m * v * (1 + 2 * K2 * m)) / c)
    m = exp(brentq(balance, log(c) - 80, log(c) + 1e-6, xtol=1e-14))
    v = m / (2 + K1 * m)
    p = K1 * m * v
    return m, v, p, K2 * m * p


def constants_at(beta, E1, E2):
    return 4 * exp(beta * E1), 1.5 * exp(beta * E2)


def crossover_c(K1, K2):
    return (1 + 3 * K1 / (K1 + 2 * K2)) / K2


def freeze_energy(beta, E1, E2, c):
    """-d ln v / d(1/kT), by central difference."""
    h = 1e-3 * beta
    up = solve(*constants_at(beta + h, E1, E2), c)[1]
    down = solve(*constants_at(beta - h, E1, E2), c)[1]
    return -(log(up) - log(down)) / (2 * h)


# --- Lattice enumeration: one vacancy, two dopants, periodic fluorite box.
# Coordinates are in quarter lattice parameters.
L = 5
cells = np.array([(i, j, k) for i in range(L) for j in range(L) for k in range(L)])
basis = np.array([(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)])
cations = (4 * cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)


def dist2(points, origin):
    d = np.abs(points - origin)
    d = np.minimum(d, 4 * L - d)
    return (d**2).sum(axis=1)


d2_vac = dist2(cations, np.array([1, 1, 1]))
near = d2_vac == d2_vac.min()
n_near = int(near.sum())
n_cation_neighbours = int((dist2(cations, cations[0]) == 8).sum())
assert n_near == 4 and n_cation_neighbours == 12
corners = cations[near]
for i in range(4):
    for j in range(i):
        assert dist2(corners[i:i + 1], corners[j])[0] == 8   # trimer dopants adjacent
n_sites = len(cations)
ia, ib = np.triu_indices(n_sites, 1)
bound = near[ia].astype(int) + near[ib].astype(int)
e1, e2 = 2.0, 1.2                                        # binding energies over kT
weights = np.array([1.0, exp(e1), exp(e1 + e2)])[bound]
Z_free, Z_pair, Z_trimer = [weights[bound == k].sum() for k in range(3)]
# The free state has two free dopants, the pair state has one.
K1_lattice = n_sites * Z_pair / Z_free / 2
K2_lattice = n_sites * Z_trimer / Z_pair
K1_formula, K2_formula = constants_at(1.0, e1, e2)
# Tolerance covers the finite box: corrections of order 5/n_sites.
assert close(K1_lattice, K1_formula, 0.015)
assert close(K2_lattice, K2_formula, 0.015)


# --- Canonical sum over all numbers of pairs and trimers.
def canonical_means(e1, e2, c, n_vac=1000):
    N = 2 * n_vac / c
    P, T = np.meshgrid(np.arange(n_vac + 1), np.arange(n_vac + 1), indexing="ij")
    keep = P + T <= n_vac
    P, T = P[keep], T[keep]
    M, V = 2 * n_vac - P - 2 * T, n_vac - P - T
    logw = (M * log(N) - gammaln(M + 1) + V * log(2 * N) - gammaln(V + 1)
            + P * (log(8 * N) + e1) - gammaln(P + 1)
            + T * (log(12 * N) + e1 + e2) - gammaln(T + 1))
    w = np.exp(logw - logw.max())
    w /= w.sum()
    return [float((w * x).sum()) / N for x in (M, V, P, T)]


worst_canonical = 0.0
for e1, e2 in ((3.0, 4.0), (6.0, 5.0), (1.0, 6.0)):
    direct = canonical_means(e1, e2, 0.01)
    formula = solve(*constants_at(1.0, e1, e2), 0.01)
    for x, y in zip(direct, formula):
        worst_canonical = max(worst_canonical, abs(x / y - 1))
assert worst_canonical < 0.01                            # finite particle number

# --- One positive root, vacancy balance, and crossover by numerical search.
rng = np.random.default_rng(4)
for _ in range(100):
    K1, K2 = 10 ** rng.uniform(-1, 4, 2)
    c = 10 ** rng.uniform(-3, -1)
    roots = np.roots([2 * K1 * K2, 2 * K1, 2 - K1 * c, -2 * c])
    positive = [r.real for r in roots
                if abs(r.imag) < 1e-9 * abs(r) and r.real > 0]
    m, v, p, t = solve(K1, K2, c)
    assert len(positive) == 1 and close(positive[0], m, 1e-6)
    assert close(v + p + t, c / 2, 1e-9)
    assert solve(K1, K2, 1.01 * c)[0] > m

    def excess(log_c):
        s = solve(K1, K2, exp(log_c))
        return log(s[3] / s[2])
    c_num = exp(brentq(excess, log(1e-3 / K2), log(1e3 / K2), xtol=1e-12))
    assert close(c_num, crossover_c(K1, K2), 1e-8)
    assert 1 / K2 < c_num < 4 / K2

# --- Limiting regimes in a = K1 c and b = K2 c.
c = 0.001
regimes = []


def regime(name, a, b, expected, tol):
    K1, K2 = a / c, b / c
    s = solve(K1, K2, c)
    for got, want in zip(s, expected(K1, K2)):
        assert close(got, want, tol), (name, got, want)
    regimes.append((name, a, b, s))


def weak(K1, K2):
    return c, c / 2, K1 * c**2 / 2, K1 * K2 * c**3 / 2


def pair_saturated(K1, K2):
    return c / 2, 1 / K1, c / 2, K2 * c**2 / 4


def trimer_stepwise(K1, K2):
    m = sqrt(c / (2 * K2))
    return m, 1 / K1, m, c / 2


def trimer_direct(K1, K2):
    m = (c / (K1 * K2)) ** (1 / 3)
    return m, m / 2, K1 * m**2 / 2, c / 2


regime("weak, small b", 1e-4, 1e-1, weak, 1e-3)
regime("weak, large b", 1e-6, 1e3, weak, 1e-2)
regime("pairs saturated", 1e5, 1e-4, pair_saturated, 1e-3)
regime("trimers, a^2 >> b", 1e8, 1e6, trimer_stepwise, 5e-3)
regime("trimers, a^2 << b", 1.0, 1e9, trimer_direct, 5e-3)

# --- Cooling limits: winner and freeze-out energy of free vacancies.
for E1, E2, beta, want in ((0.3, 0.2, 200, 0.3), (0.3, 1.0, 150, 1.3 / 3),
                           (0.3, -0.1, 200, 0.3)):
    assert close(freeze_energy(beta, E1, E2, c), want, 2e-3)
    s = solve(*constants_at(beta, E1, E2), c)
    winner = s[3] if E2 > 0 else s[2]
    assert close(winner, c / 2, 1e-2)


# --- Screening: ln(gamma) = -z^2 A, A = lB kappa / (2 (1 + kappa d)).
def screening_A(lB, kappa, d):
    return lB * kappa / (2 * (1 + kappa * d))


lB, kappa, d = 0.8, 0.7, 0.45
# Yukawa cloud outside radius d, normalized to cancel a unit ion.
cloud_charge = quad(lambda r: r * exp(-kappa * r), d, 80)[0]
cloud_potential = quad(lambda r: exp(-kappa * r), d, 80)[0]
assert close(lB * cloud_potential / cloud_charge / 2,
             screening_A(lB, kappa, d), 1e-7)

# --- Worked example: ceria-like lattice, light doping, illustrative binding energies.
E1, E2 = 0.30, 0.20              # eV
a_nm, eps_r = 0.54, 30.0         # lattice parameter (nm), relative permittivity
T_freeze = 1300.0                # K, dopants taken as immobile below this
n_cat = 4 / a_nm**3              # cation sites per nm^3
d_close = a_nm * sqrt(11) / 4    # nm, second-shell dopant-vacancy distance
assert sorted(set(d2_vac.tolist()))[1] == 11


def state(T, E2_used=E2):
    return solve(*constants_at(1 / (KB * T), E1, E2_used), c)


def crossover_T(E2_used):
    def f(T):
        s = state(T, E2_used)
        return log(s[3] / s[2])
    return brentq(f, 100, 1000)


def screened_state(T):
    K1, K2 = constants_at(1 / (KB * T), E1, E2)
    lB = COULOMB / (eps_r * KB * T)

    def mismatch(A):
        m, v, p, t = solve(K1 * exp(-4 * A), K2 * exp(-2 * A), c)
        kappa = sqrt(4 * pi * lB * n_cat * (m + 4 * v + p))
        return screening_A(lB, kappa, d_close) - A
    A = brentq(mismatch, 0, 10)
    return A, lB, solve(K1 * exp(-4 * A), K2 * exp(-2 * A), c)


print("TESTS")
print(f"cations next to a vacancy: {n_near}; cations next to a cation: "
      f"{n_cation_neighbours}")
print(f"lattice K1 {K1_lattice:.3f}, formula {K1_formula:.3f} (no unit)")
print(f"lattice K2 {K2_lattice:.3f}, formula {K2_formula:.3f} (no unit)")
print(f"canonical sum, largest relative deviation: {worst_canonical:.1e}")
print("LIMITS: a=K1c, b=K2c; shares of vacancies free/pair/trimer; t/p")
for name, a, b, s in regimes:
    f = [2 * x / c for x in s[1:]]
    print(f"{name:18s} a={a:.0e} b={b:.0e} {f[0]:.2e} {f[1]:.2e} {f[2]:.2e} "
          f"{s[3] / s[2]:.2e}")
print("EXAMPLE INPUT (illustrative values)")
print(f"c = {c:.4f} per cation site = {c * n_cat * 1e21:.2e} cm^-3")
print(f"E1 = {E1:.2f} eV, E2 = {E2:.2f} eV, lattice parameter {a_nm:.2f} nm, "
      f"eps_r = {eps_r:.0f}")
print("T(K)  K1  K2  free dopants m/c  vacancy shares free pair trimer  t/p  "
      "freeze-out energy(eV)")
for T in (1300, 1000, 700, 500, 400, 300, 250):
    beta = 1 / (KB * T)
    K1, K2 = constants_at(beta, E1, E2)
    m, v, p, t = state(T)
    print(f"{T:5d} {K1:.3e} {K2:.3e} {m / c:.4f}  {2 * v / c:.4f} {2 * p / c:.4f} "
          f"{2 * t / c:.4f}  {t / p:.4f}  {freeze_energy(beta, E1, E2, c):.3f}")
T_cross = crossover_T(E2)
s = state(T_cross)
print(f"equilibrium crossover t = p at {T_cross:.1f} K")
print(f"vacancy shares there: free {2 * s[1] / c:.4f}, pair {2 * s[2] / c:.4f}, "
      f"trimer {2 * s[3] / c:.4f}")
print(f"crossover for E2 = {E2 - 0.05:.2f} eV: {crossover_T(E2 - 0.05):.0f} K; "
      f"for E2 = {E2 + 0.05:.2f} eV: {crossover_T(E2 + 0.05):.0f} K")
c_hot = crossover_c(*constants_at(1 / (KB * T_freeze), E1, E2))
print(f"formal crossover c at {T_freeze:.0f} K: {c_hot:.3f} per cation site "
      "(outside dilute range)")
assert c_hot > 0.1
E2_need = brentq(lambda E: log(state(T_freeze, E)[3] / state(T_freeze, E)[2]),
                 0.1, 2.0)
s = state(T_freeze, E2_need)
print(f"E2 needed for t = p at {T_freeze:.0f} K and c = {c}: {E2_need:.3f} eV; "
      f"free vacancy share {2 * s[1] / c:.3f}")

print("NEGLECTED EFFECTS")
m, v, p, t = state(T_freeze)
ceiling = t + n_cation_neighbours / 2 * (m + p) ** 2
t_cold = state(300)[3]
p_frozen = solve(constants_at(1 / (KB * 300), E1, E2)[0], 0.0, c)[2]
assert t_cold > 5 * ceiling and p_frozen > 5 * ceiling
print(f"adjacent dopant pairs frozen in at {T_freeze:.0f} K: {ceiling:.2e} "
      "per cation site")
print(f"equilibrium trimers at 300 K: {t_cold:.2e} per cation site, "
      f"{t_cold / ceiling:.0f} times that cap")
print(f"pairs at 300 K with isolated frozen dopants: {p_frozen:.2e} "
      f"per cation site, {p_frozen / ceiling:.0f} times the cap")
for T in (1300, 700, 300):
    A, lB, s = screened_state(T)
    v0, t0, p0 = state(T)[1], state(T)[3], state(T)[2]
    print(f"screening {T} K: A={A:.3f}, K1 x {exp(-4 * A):.3f}, "
          f"K2 x {exp(-2 * A):.3f}, free v x {s[1] / v0:.2f}, "
          f"t/p {t0 / p0:.4f} -> {s[3] / s[2]:.4f}, "
          f"coupling 2lB/d={2 * lB / d_close:.1f}")


def screened_excess(T):
    s = screened_state(T)[2]
    return log(s[3] / s[2])


T_screened = brentq(screened_excess, 150, 500)
assert T_screened < T_cross
print(f"crossover with screening estimate: {T_screened:.0f} K")
ratio_count = comb(n_near, 3) / comb(n_near, 2)
for T in (700, 300):
    m = state(T)[0]
    print(f"third dopant per trimer at {T} K: {ratio_count * m:.1e} (no binding), "
          f"{ratio_count * m * exp(E2 / (KB * T)):.1e} (binding E2)")
print(f"site blocking, 4c: {n_near * c:.4f} (fraction)")
print("ALL CHECKS PASSED")
```

Output:

```
TESTS
cations next to a vacancy: 4; cations next to a cation: 12
lattice K1 29.855, formula 29.556 (no unit)
lattice K2 5.020, formula 4.980 (no unit)
canonical sum, largest relative deviation: 9.4e-04
LIMITS: a=K1c, b=K2c; shares of vacancies free/pair/trimer; t/p
weak, small b      a=1e-04 b=1e-01 1.00e+00 1.00e-04 1.00e-05 1.00e-01
weak, large b      a=1e-06 b=1e+03 9.99e-01 9.98e-07 9.97e-04 9.99e+02
pairs saturated    a=1e+05 b=1e-04 2.00e-05 1.00e+00 5.00e-05 5.00e-05
trimers, a^2 >> b  a=1e+08 b=1e+06 2.00e-08 1.41e-03 9.99e-01 7.07e+02
trimers, a^2 << b  a=1e+00 b=1e+09 9.99e-04 9.99e-07 9.99e-01 1.00e+06
EXAMPLE INPUT (illustrative values)
c = 0.0010 per cation site = 2.54e+19 cm^-3
E1 = 0.30 eV, E2 = 0.20 eV, lattice parameter 0.54 nm, eps_r = 30
T(K)  K1  K2  free dopants m/c  vacancy shares free pair trimer  t/p  freeze-out energy(eV)
 1300 5.822e+01 8.942e+00 0.9727  0.9460 0.0536 0.0005  0.0087  0.016
 1000 1.300e+02 1.528e+01 0.9439  0.8893 0.1091 0.0016  0.0144  0.032
  700 5.780e+02 4.131e+01 0.8288  0.6687 0.3204 0.0110  0.0342  0.089
  500 4.226e+03 1.556e+02 0.6009  0.2648 0.6724 0.0629  0.0935  0.191
  400 2.409e+04 4.966e+02 0.4501  0.0701 0.7600 0.1699  0.2235  0.261
  300 4.384e+05 3.435e+03 0.2650  0.0045 0.5211 0.4744  0.9104  0.296
  250 4.465e+06 1.614e+04 0.1480  0.0004 0.2950 0.7045  2.3881  0.299
equilibrium crossover t = p at 294.6 K
vacancy shares there: free 0.0036, pair 0.4982, trimer 0.4982
crossover for E2 = 0.15 eV: 221 K; for E2 = 0.25 eV: 373 K
formal crossover c at 1300 K: 0.368 per cation site (outside dilute range)
E2 needed for t = p at 1300 K and c = 0.001: 0.737 eV; free vacancy share 0.903
NEGLECTED EFFECTS
adjacent dopant pairs frozen in at 1300 K: 6.23e-06 per cation site
equilibrium trimers at 300 K: 2.37e-04 per cation site, 38 times that cap
pairs at 300 K with isolated frozen dopants: 4.98e-04 per cation site, 80 times the cap
screening 1300 K: A=0.106, K1 x 0.655, K2 x 0.810, free v x 1.02, t/p 0.0087 -> 0.0071, coupling 2lB/d=1.9
screening 700 K: A=0.239, K1 x 0.385, K2 x 0.620, free v x 1.24, t/p 0.0342 -> 0.0234, coupling 2lB/d=3.6
screening 300 K: A=0.475, K1 x 0.150, K2 x 0.387, free v x 6.27, t/p 0.9104 -> 0.4750, coupling 2lB/d=8.3
crossover with screening estimate: 262 K
third dopant per trimer at 700 K: 5.5e-04 (no binding), 1.5e-02 (binding E2)
third dopant per trimer at 300 K: 1.8e-04 (no binding), 4.0e-01 (binding E2)
site blocking, 4c: 0.0040 (fraction)
ALL CHECKS PASSED
```
